# Thinning of a Newtonian Rinse Film on a Rotating Wafer

**Q.** A rinse film on a spinning wafer is thrown outward by a force that grows with radius. Surely the film must become thinner at the edge than at the centre. How can one thickness $h(t)$ describe it?

**A.** The outward force grows with radius, but so does the circumference over which the liquid spreads, and liquid arrives from inside. We must find the flow before deciding whether these effects balance.

Take a flat, horizontal, fully wetted wafer turning at constant angular velocity $\Omega$. The liquid is Newtonian with constant density $\rho$, viscosity $\eta$ and kinematic viscosity $\nu=\eta/\rho$. The rinse supply has been shut off. The flow is taken to be laminar, axisymmetric and free of surface waves, and evaporation and air drag are neglected. Let $r$ be the radius, $z$ the height above the wafer and $u$ the radial velocity.

In the frame turning with the wafer, the centrifugal force per unit mass is $+\Omega^2r$. In a flat film the pressure does not vary with radius, so neither gravity nor surface tension drives a radial flow. If inertia and the Coriolis force are small, viscosity balances the centrifugal force:
$$\nu\frac{\partial^2u}{\partial z^2}=-\Omega^2r .$$
Radial viscous derivatives are dropped because the film is thin compared with the distances over which it varies along the wafer.

The free surface carries no shear, so $\partial u/\partial z=0$ at $z=h$. One integration gives
$$\frac{\partial u}{\partial z}=\frac{\Omega^2r}{\nu}(h-z).$$
The liquid does not slip at the wafer, so $u=0$ at $z=0$, and a second integration gives
$$u=\frac{\Omega^2r}{\nu}\left(hz-\frac{z^2}{2}\right).$$

**Q.** You discarded inertia and Coriolis forces without measuring them. What makes them small?

**A.** The solution itself supplies the estimate. Its velocity scale is $u\sim\Omega^2rh^2/\nu$. The convective acceleration is therefore
$$u\frac{\partial u}{\partial r}\sim\frac{\Omega^4rh^4}{\nu^2},$$
which, divided by $\Omega^2r$, is $(\Omega h^2/\nu)^2$.

For the Coriolis force, let $v'$ be the azimuthal velocity relative to the wafer. Outward motion makes the liquid lag, and viscosity limits the lag: $\nu v'/h^2\sim\Omega u$ in magnitude. Hence $v'\sim\Omega^3rh^4/\nu^2$. The radial Coriolis force, of order $\Omega v'$, is again smaller than $\Omega^2r$ by the factor $(\Omega h^2/\nu)^2$. With $h_0$ the initial thickness, the condition is
$$\varepsilon=\left(\frac{\Omega h_0^2}{\nu}\right)^2\ll1.$$

**Q.** Grant that for now. The velocity still increases with $r$. Where is the promised balance?

**A.** Integrate the velocity across the film to obtain the volume flux per unit circumference:
$$q=\int_0^h u\,dz=\frac{\Omega^2r}{\nu}\left(\frac{h^3}{2}-\frac{h^3}{6}\right)=Krh^3,\qquad K=\frac{\Omega^2}{3\nu}.$$

A ring between $r$ and $r+dr$ holds the volume $2\pi rh\,dr$. The outflow minus the inflow is $2\pi\,\partial(rq)/\partial r\,dr$. Volume conservation therefore gives
$$\frac{\partial h}{\partial t}+\frac1r\frac{\partial(rq)}{\partial r}=0,$$
or, with the flux inserted,
$$\frac{\partial h}{\partial t}+\frac Kr\frac{\partial(r^2h^3)}{\partial r}=0.$$

If $h$ is uniform at some instant, the derivative of $r^2$ gives $2r$, and the factor $1/r$ removes the radius:
$$\frac{dh}{dt}=-2Kh^3.$$
Every ring then thins at the same rate, so an initially uniform film stays uniform.

**Q.** A draining layer might be expected to decay exponentially. Does this one?

**A.** No. Exponential decay needs a rate proportional to $h$. Here the rate is proportional to $h^3$, so the film becomes much harder to drain as it thins. Separate the variables:
$$-\frac{dh}{h^3}=2K\,dt .$$
Since $\int_{h_0}^{h}(-h'^{-3})\,dh'=\tfrac12(h^{-2}-h_0^{-2})$, integration from time zero gives
$$\frac1{h^2}=\frac1{h_0^2}+4Kt.$$
Taking the positive root, we obtain the Emslie–Bonner–Peck law:
$$h(t)=\frac{h_0}{\sqrt{1+4Kh_0^2t}}=\frac{h_0}{\sqrt{1+4\Omega^2h_0^2t/(3\nu)}} .$$

At early time, $4Kh_0^2t\ll1$, it reduces to $h\approx h_0(1-2Kh_0^2t)$, which has the initial slope required by the differential equation.

**Q.** And at late time? The initial thickness still appears in the formula.

**A.** It appears in both numerator and denominator. When $4Kh_0^2t\gg1$, the one under the root is negligible and $h_0$ cancels:
$$h\to\frac1{\sqrt{4Kt}}=\sqrt{\frac{3\nu}{4\Omega^2t}} .$$
This is the inverse square-root dependence. A fourfold increase in time halves the thickness, and at fixed late time so does doubling the rotation rate.

The approach to the power law follows from the local exponent. Write $X=4Kh_0^2t$, so that $\ln h=\ln h_0-\tfrac12\ln(1+X)$. Because $X$ is proportional to $t$,
$$\frac{d\ln h}{d\ln t}=-\frac12\frac{X}{1+X}\to-\frac12 .$$
The late thinning rate is consequently $-dh/dt\to h/(2t)$.

**Q.** Put numbers in. When is "late", and how much memory remains?

**A.** Take round parameters for a water-like rinse: $\rho=1000$ kg/m³, $\eta=0.001$ Pa s and $\Omega=100$ rad/s. Then $\nu=10^{-6}$ m²/s and
$$K=\frac{100^2}{3\times10^{-6}}=3.333\times10^9\ \mathrm{m^{-2}s^{-1}} .$$
For $h_0=40$ µm the thinning time is
$$\frac1{4Kh_0^2}=\frac1{4(3.333\times10^9)(40\times10^{-6})^2}=0.0469\ \mathrm{s}.$$
For 20 µm it is four times longer, 0.1875 s. At 1 s, the thicker start gives
$$h=\frac{40\ \mu\mathrm m}{\sqrt{1+1/0.0469}}=8.46\ \mu\mathrm m,$$
while the thinner start gives 7.95 µm. The late-time form gives 8.66 µm for both.

At 0.1 s the late-time form gives 27.4 µm. That is useless for the thinner film, which began at 20 µm. At 10 s the law gives 2.732 and 2.713 µm for the two starts, against 2.739 µm from the late-time form. An initial thickness ratio of two has become a difference of 0.7 percent relative to the thinner film.

**Q.** Real rinse films are not perfectly uniform. Does a bump survive and spoil the result?

**A.** Let $h$ depend on radius, but let it vary gently enough that gravity and surface tension remain weak beside the centrifugal force. With $\sigma$ the surface tension and $g_E$ the gravitational acceleration, this requires $g_E|\partial h/\partial r|\ll\Omega^2r$ and $\sigma|\partial^3h/\partial r^3|\ll\rho\Omega^2r$. These are estimates for smooth profiles away from the axis. Expanding the conservation equation gives
$$\frac{\partial h}{\partial t}+3Krh^2\frac{\partial h}{\partial r}=-2Kh^3 .$$

Follow a point that moves according to $dr/dt=3Krh^2$. The left side is then the total rate of change along its path, so $dh/dt=-2Kh^3$, as before. If the point starts at $r_0$ with thickness $h_0(r_0)$, define $S=1+4Kh_0(r_0)^2t$. Then $h=h_0(r_0)/\sqrt S$, and
$$\frac{d\ln r}{dt}=3Kh^2=\frac{3Kh_0^2}{S}.$$
Since $dS/dt=4Kh_0^2$, integration gives $r=r_0S^{3/4}$.

Along each path, $1/h^2=1/h_0(r_0)^2+4Kt$. The first term remembers the bump but stays fixed, while the common second term grows. Relative thickness differences therefore fade, provided that the paths do not cross. The paths also run outward, so in this model the wafer edge sends no influence inward.

**Q.** That proviso matters. Thick regions move faster. Can they not overtake thin ones?

**A.** They can. Differentiate $r=r_0S^{3/4}$, using $\partial S/\partial r_0=8Kth_0h_0'$, where the prime denotes the derivative with respect to $r_0$:
$$\frac{\partial r}{\partial r_0}=S^{3/4}+6Ktr_0h_0h_0'S^{-1/4}.$$
Taking out $S^{-1/4}$ and inserting the definition of $S$ gives
$$\frac{\partial r}{\partial r_0}=S^{-1/4}\left[1+4Kth_0\left(h_0+\frac32r_0h_0'\right)\right].$$
If $h_0+\tfrac32r_0h_0'\ge0$ everywhere, this derivative stays positive and no paths cross. If the expression is negative somewhere, the bracket reaches zero after a finite time. If the liquid there has not yet left the wafer, a steep front forms, where the smooth solution fails and the neglected surface forces can matter.

For a numerical case, use $h_0/a=1+A\exp[-(r/b)^2]$, where $a$ is the background thickness and $r$ and $b$ are measured in wafer radii. With $A=0.2$ and $b=0.5$, the smallest value of the criterion, in units of $a$, is 0.84, and the paths remain ordered. With $A=2$ and $b=0.3$ it is $-0.58$, and they cross.

A separate finite-volume calculation of the mild bump starts with a spread of 19.6 percent, defined as maximum over minimum thickness minus one. At $Ka^2t=0.3$ the spread is about 4.75 percent. At $Ka^2t=5$ it is below a tenth of a percent. The finite-volume and path solutions differ by at most about 0.025 percent of the local thickness at these two times.

**Q.** Return to inertia. An order-of-magnitude estimate does not tell me whether a small error accumulates until the late-time law is wrong.

**A.** For a flat film on an unbounded disk we can calculate the first correction. In the inertial frame, write the radial velocity as $rf(z,t)$, the azimuthal velocity as $r[\Omega+g(z,t)]$ and the vertical velocity as $w(z,t)$. Incompressibility gives $\partial w/\partial z=-2f$.

The vertical momentum equation contains no radius. The normal-stress condition at the flat surface contains none either, so the pressure is independent of $r$. The radial parts of the viscous terms cancel for velocities proportional to $r$. With subscripts denoting derivatives, the Navier–Stokes equations become
$$f_t+f^2+wf_z-(\Omega+g)^2=\nu f_{zz},$$
$$g_t+2f(\Omega+g)+wg_z=\nu g_{zz}.$$

Now scale the variables:
$$z=h_0Z,\quad h=h_0H,\quad t=\frac{\nu T}{\Omega^2h_0^2},\quad f=\frac{\Omega^2h_0^2}{\nu}F,$$
$$w=\frac{\Omega^2h_0^3}{\nu}W,\qquad g=\varepsilon\Omega\Gamma .$$
Dividing the radial equation by $\Omega^2$ gives
$$\varepsilon(F_T+F^2+WF_Z)=(1+\varepsilon\Gamma)^2+F_{ZZ}.$$
At leading order the azimuthal equation is $\Gamma_{ZZ}=2F$. The surface moves with the liquid, so $dH/dT=W(H)=-2\int_0^HF\,dZ$.

For $\varepsilon\to0$, $F_0=HZ-Z^2/2$ and $\int_0^HF_0\,dZ=H^3/3$. Thus $dH/dT=-\tfrac23H^3$, which is the earlier law in scaled form.

**Q.** What changes at first order in $\varepsilon$?

**A.** After start-up, put $F=F_0+\varepsilon F_1$. The terms of order $\varepsilon$ give
$$F_{1,ZZ}=R,\qquad R=F_{0,T}+F_0^2+W_0F_{0,Z}-2\Gamma .$$
Both $F_0$ and $F_1$ vanish at the wafer and have zero slope at the surface. Since $F_{0,ZZ}=-1$, two integrations by parts give
$$\int_0^HF_1\,dZ=-\int_0^HF_1F_{0,ZZ}\,dZ=-\int_0^HRF_0\,dZ.$$
We therefore need the last integral but not $F_1$ itself.

Let $x=Z/H$. The leading thinning rate gives $F_{0,T}=-\tfrac23H^4x$, and $W_0=-H^3(x^2-x^3/3)$. The two convective terms are
$$F_0^2=H^4\left(x^2-x^3+\frac{x^4}{4}\right),$$
$$W_0F_{0,Z}=-H^4\left(x^2-\frac{4x^3}{3}+\frac{x^4}{3}\right).$$
The three inertial terms add to $H^4(-\tfrac23x+\tfrac13x^3-\tfrac1{12}x^4)$. Multiplication by $F_0=H^2(x-x^2/2)$ and integration over $dZ=H\,dx$ give
$$H^7\left(-\frac5{36}+\frac7{180}-\frac1{126}\right)=-\frac{34}{315}H^7.$$

For the Coriolis term, $\Gamma(0)=0$ and $\Gamma_Z(H)=0$. Integrating $\Gamma_{ZZ}=2F_0$ down from the surface gives $\Gamma_Z=-H^3(\tfrac23-x^2+\tfrac13x^3)$. Hence
$$-2\int_0^H\Gamma F_0\,dZ=-\int_0^H\Gamma\Gamma_{ZZ}\,dZ=\int_0^H\Gamma_Z^2\,dZ$$
$$=H^7\left(\frac15+\frac1{63}\right)=\frac{68}{315}H^7.$$

Inertia assists the drainage, but the Coriolis force opposes it twice as strongly. Their sum is $\int RF_0\,dZ=34H^7/315$, so
$$\frac{dH}{dT}=-\frac23H^3\left(1-\frac{34}{105}\varepsilon H^4\right).$$
The relative correction to the rate decreases as $H^4$.

**Q.** The film must also start moving. Your parabolic profile cannot appear instantly.

**A.** Suppose the liquid initially rotates with the wafer and has no radial velocity. Start-up takes a scaled time of order $\varepsilon$, during which $H\approx1$. At leading order,
$$\varepsilon F_T=1+F_{ZZ}.$$
The steady profile is $F_s=Z-Z^2/2$. Its deficit $D=F_s-F$ obeys $\varepsilon D_T=D_{ZZ}$, starts as $F_s$ and decays to zero. Let $A=\int_0^\infty D\,dT$. Integrating the equation over time gives $A_{ZZ}=-\varepsilon F_s$. The same integration by parts as before gives
$$\int_0^1A\,dZ=-\int_0^1A_{ZZ}F_s\,dZ=\varepsilon\int_0^1F_s^2\,dZ=\frac{2\varepsilon}{15}.$$
Drainage is twice the integral of $F$, so start-up leaves $H$ larger by $4\varepsilon/15$. Near $H=1$, this lowers $1/H^2$ by $8\varepsilon/15$.

After start-up,
$$\frac{d}{dT}\frac1{H^2}=-\frac2{H^3}\frac{dH}{dT}=\frac43\left(1-\frac{34}{105}\varepsilon H^4\right).$$
In the small term use $H^{-2}=y=1+4T/3$. Then $\int\tfrac43H^4\,dT=\int_1^y dy'/y'^2=1-H^2$. Adding both effects gives, to first order in $\varepsilon$,
$$\frac1{H^2}=1+\frac{4T}{3}-\varepsilon\left[\frac8{15}+\frac{34}{105}(1-H^2)\right].$$

The offset approaches $6\varepsilon/7$ while $4T/3$ keeps growing. The start-up delay, inertia and the Coriolis force thus leave the leading inverse square root unchanged. Together they make the film slightly thicker, by a fraction that tends to $(3\varepsilon/7)/(1+4T/3)$ of the simple law's thickness.

**Q.** Does a solution without the thin-film force balance bear this out?

**A.** The reduced Navier–Stokes equations were solved numerically from rest relative to the wafer. For $h_0=40$ µm, $\varepsilon=0.0256$. At 0.1 s the solution gives 22.67 µm, against 22.60 µm from the law, an excess of 0.3 percent relative to the law. At 10 s the values are 2.7324 and 2.7322 µm.

The predicted offset, divided by $\varepsilon$, is 0.843 at 1 s, and the solution gives 0.835. For the 20 µm film, where $\varepsilon=0.0016$, the two are 0.8060 and 0.8055. The closer agreement at smaller $\varepsilon$ is what a first-order result should show. The local exponents at 10 s are $-0.498$ and $-0.491$ for the thicker and thinner starts. The thicker film is closer to $-\tfrac12$ because its thinning time is shorter. Further values are in the numerical output.

**Q.** Then may I wait long enough and make the film as thin as I like?

**A.** Not on the strength of this law. The centrifugal thinning rate falls as $t^{-3/2}$, so a neglected loss that does not fall as quickly eventually takes over. In the example, the 40 µm film thins at 78 µm/s after 0.1 s but at only 0.136 µm/s after 10 s. Evaporation must be slow compared with the latter rate if the result at 10 s is to hold. For water in ordinary room air it is not: at this rotation rate evaporation removes liquid at a rate of the order of 0.1 µm/s, depending on the humidity and on how far the film cools. The values at 10 s therefore describe the model and not water drying in open air. Nearly saturated vapour would suppress the evaporation, but not the air drag discussed below.

If evaporation removes thickness at a constant rate $e$, then
$$\frac{dh}{dt}=-2Kh^3-e .$$
The two losses are equal at $h_e=(e/2K)^{1/3}$. Well below this thickness, evaporation dominates and $h$ falls nearly linearly. Since the total loss rate is at least $e$, a film of thickness $h$ dries within a time $h/e$, whereas the law without evaporation never reaches zero.

Air drag sets a similar limit. The air flung outward by the wafer pulls on the film with a stress that hardly depends on $h$ once the film is thin enough for its surface to move slowly relative to the wafer. The resulting flux varies as $h^2$, against $h^3$ for centrifugal drainage, so drag gains in importance as the film thins. In the example it would add about 13 percent to the centrifugal thinning rate at the thickness the law gives for 10 s. Acting from the start, it would leave the film about 4 percent thinner at 10 s than the law predicts, which is more than the remaining effect of the initial thickness. At the other end, a thick film far from the axis can develop surface waves, which the flat-film solution leaves out.

The inverse square root therefore belongs to an intermediate period: late enough for $4Kh_0^2t\gg1$ and for any early waves to have died away, but early enough for the film to remain continuous and for centrifugal drainage to be much faster than the thinning due to evaporation and air drag. If the film breaks into wet and dry patches, a single thickness no longer describes it, and the derivation ceases to apply.

## Computed values

```
density = 1000 kg/m^3
viscosity = 0.0010 Pa s
rotation rate = 100 rad/s
K = 3.3333e+09 1/(m^2 s)
initial thickness = 40 um
  inertia parameter eps = 0.0256
  thinning time 1/(4 K h0^2) = 0.0469 s
  viscous start-up time h0^2/nu = 0.00160 s
  t = 0.1 s: inertial offset/eps = 0.7449, predicted 0.7532
  t = 0.1 s: h law = 22.5973 um, Navier-Stokes = 22.6664 um
  t = 1.0 s: inertial offset/eps = 0.8346, predicted 0.8426
  t = 1.0 s: h law = 8.4641 um, Navier-Stokes = 8.4682 um
  t = 10.0 s: h law = 2.7322 um, Navier-Stokes = 2.7324 um
  local exponent at 10 s = -0.4977, law -0.4977
initial thickness = 20 um
  inertia parameter eps = 0.0016
  thinning time 1/(4 K h0^2) = 0.1875 s
  viscous start-up time h0^2/nu = 0.00040 s
  t = 0.1 s: inertial offset/eps = 0.6452, predicted 0.6458
  t = 0.1 s: h law = 16.1515 um, Navier-Stokes = 16.1569 um
  t = 1.0 s: inertial offset/eps = 0.8055, predicted 0.8060
  t = 1.0 s: h law = 7.9472 um, Navier-Stokes = 7.9480 um
  t = 10.0 s: h law = 2.7133 um, Navier-Stokes = 2.7133 um
  local exponent at 10 s = -0.4908, law -0.4908
t = 0.1 s: late-time form = 27.3861 um
  difference between the two films = 40.289 percent
  thinning rate, 40 um start = 77.5679 um/s
t = 1.0 s: late-time form = 8.6603 um
  difference between the two films = 6.545 percent
  thinning rate, 40 um start = 4.0483 um/s
t = 10.0 s: late-time form = 2.7386 um
  difference between the two films = 0.701 percent
  thinning rate, 40 um start = 0.1360 um/s
uneven film, scaled time 0.3: spread = 4.748 percent
  largest error of characteristics = 0.0240 percent
uneven film, scaled time 5.0: spread = 0.014 percent
  largest error of characteristics = 0.0251 percent
uneven film, initial spread = 19.560 percent
bump height 0.2, width 0.5: criterion minimum = 0.8418, crossing = False
bump height 2.0, width 0.3: criterion minimum = -0.5816, crossing = True
```
